# The Scissors-Corrected Permittivity: Spectrum, Static Value and Sum Rule: test program

```python
# RESULT UNDER TEST
# A scissors operator Delta*P_c added to a crystal Hamiltonian H_k, with the
# velocity taken from the corrected Hamiltonian, (1/hbar) d(H_k+Delta*P_c)/dk,
#   shifts eps2 rigidly:       eps2_S(E) = eps2(E - Delta)
#   lowers the static value:   eps_S(0)-1 = (2/pi) Int eps2(E)/(E+Delta) dE
#   raises the f-sum:          Int E eps2_S dE = Int E eps2 dE + Delta Int eps2 dE
# P_c: projector on empty bands; E: photon or transition energy;
# r_cv: interband position element; eps2: imaginary permittivity.
# Part 1 uses a 1D crystal with hbar = m = 1 and lattice period 2 pi.
# Part 2 uses a diamond-lattice local pseudopotential, in eV and nm.
import numpy as np
from scipy import constants as sc

# ---------- Part 1: one-dimensional crystal, one filled band ----------
HALF_GAP = 0.2
G1 = np.arange(-8, 9)


def ham1(k):
    off = HALF_GAP * np.ones(len(G1) - 1)
    return np.diag((k + G1) ** 2 / 2) + np.diag(off, 1) + np.diag(off, -1)


def scissors1(k, shift):
    h = ham1(k)
    u = np.linalg.eigh(h)[1][:, 0]
    return h + shift * (np.eye(len(G1)) - np.outer(u, u))


k_line = (np.arange(40) + 0.5) / 40 - 0.5
e_line, r2_line = [], []
for k in k_line:
    en, c = np.linalg.eigh(ham1(k))
    gap = en[1:] - en[0]
    e_line.append(gap)
    r2_line.append((c[:, 1:].T @ ((k + G1) * c[:, 0]) / gap) ** 2)
e_line, r2_line = np.array(e_line), np.array(r2_line)
times = np.array([0.0, 1.0, 3.0, 7.0])


def kicked_current(shift, kick=1e-3, h=1e-3):
    """Current per unit step of the vector potential, propagated in time."""
    total = np.zeros(len(times))
    for k in k_line:
        start = np.linalg.eigh(ham1(k))[1][:, 0]
        for sign in (1, -1):
            kk = k + sign * kick
            en, c = np.linalg.eigh(scissors1(kk, shift))
            vel = (scissors1(kk + h, shift) - scissors1(kk - h, shift)) / (2 * h)
            amp = c.T @ start
            for i, t in enumerate(times):
                psi = c @ (np.exp(-1j * en * t) * amp)
                total[i] += sign * np.real(psi.conj() @ vel @ psi) / (2 * kick)
    return total / len(k_line)


def shifted_current(shift):
    """Same current predicted from the uncorrected spectrum moved by shift."""
    es = e_line + shift
    return np.array([np.sum(2 * r2_line * es * np.cos(es * t)) for t in times]) \
        / len(k_line)


SHIFT1 = 0.3
kick0, kickS = kicked_current(0.0), kicked_current(SHIFT1)
pred0, predS = shifted_current(0.0), shifted_current(SHIFT1)
assert np.max(abs(kick0 - pred0)) < 1e-3
assert np.max(abs(kickS - predS)) < 1e-3
assert abs(kick0[0] - 1) < 1e-3 and kickS[0] > 1.05


def supercell_response(n, shift, lam=1e-3):
    """Static response to lam*cos(x/n) in n cells, divided by n q^2."""
    g = np.arange(-6 * n, 6 * n + 1) / n
    size = len(g)
    h = np.diag(g ** 2 / 2)
    off = HALF_GAP * np.ones(size - n)
    h = h + np.diag(off, n) + np.diag(off, -n)
    occ = np.linalg.eigh(h)[1][:, :n]
    h = h + shift * (np.eye(size) - occ @ occ.T)
    half = 0.5 * np.ones(size - 1)
    w = np.diag(half, 1) + np.diag(half, -1)
    new = np.linalg.eigh(h + lam * w)[1][:, :n]
    return -np.sum(new * (w @ new)) / lam * n ** 2 / n


static_def, static_formula = [], []
for s in (0.0, SHIFT1):
    # leading error is quadratic in the wave number and is extrapolated away
    static_def.append((4 * supercell_response(40, s)
                       - supercell_response(20, s)) / 3)
    static_formula.append(np.sum(r2_line / (e_line + s)) / len(k_line))
    assert abs(static_def[-1] / static_formula[-1] - 1) < 5e-3
assert static_def[1] < static_def[0]

# ---------- Part 2: diamond-lattice crystal ----------
A_LAT = 0.54                                # nm
FORM = {3: -3.0, 8: 0.5, 11: 1.0}           # eV, by squared G in (2 pi/a)^2
DELTA = 0.6                                 # eV
CUT = 24                                    # squared wave number, (2 pi/a)^2
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
H2_2M = sc.hbar ** 2 / (2 * sc.m_e) / sc.e * 1e18     # eV nm^2
B = 2 * np.pi / A_LAT
T = H2_2M * B ** 2
VOL = A_LAT ** 3 / 4
NV = 4

span = range(-8, 9)
GS = np.array([(i, j, l) for i in span for j in span for l in span
               if i % 2 == j % 2 == l % 2 and i * i + j * j + l * l <= 62])
diff = GS[:, None, :] - GS[None, :, :]
sq = np.sum(diff ** 2, axis=2)
VMAT = np.zeros(sq.shape)
for s, f in FORM.items():
    VMAT += np.where(sq == s, f * np.cos(np.pi * diff.sum(axis=2) / 4), 0.0)


def basis(k, cut):
    return np.where(np.sum((GS + k) ** 2, axis=1) <= cut)[0]


def ham3(k, sel):
    return VMAT[np.ix_(sel, sel)] + np.diag(T * np.sum((GS[sel] + k) ** 2, axis=1))


def transitions(n, cut):
    """Transition energies and weights w, so that eps2 = sum w delta(E-E_cv)."""
    pts = (2 * np.arange(n // 2) + 1) / n
    energies, weights = [], []
    for i in range(n // 2):
        for j in range(i + 1):
            for l in range(j + 1):
                mult = {1: 1, 2: 3, 3: 6}[len({i, j, l})]
                k = np.array([pts[i], pts[j], pts[l]])
                sel = basis(k, cut)
                en, c = np.linalg.eigh(ham3(k, sel))
                gap = en[NV:, None] - en[None, :NV]
                r2 = 0
                for ax in range(3):
                    kap = (GS[sel, ax] + k[ax])[:, None]
                    r2 = r2 + (2 * T * (c[:, NV:].T @ (kap * c[:, :NV]))
                               / gap / B) ** 2 / 3
                energies.append(gap.ravel())
                weights.append(r2.ravel() * mult / (n // 2) ** 3)
    return (np.concatenate(energies),
            np.concatenate(weights) * 8 * np.pi ** 2 * E2 / VOL)


def static_eps(e, w):
    return 1 + 2 / np.pi * np.sum(w / e)


def index_at(e, w, photon):
    return np.sqrt(1 + 2 / np.pi * np.sum(w * e / (e ** 2 - photon ** 2)))


SIGMA = 0.15


def peak(e, w):
    step = 0.01
    hist, edges = np.histogram(e, bins=np.arange(0, 15 + step / 2, step), weights=w)
    x = np.arange(-100, 101) * step
    gauss = np.exp(-x ** 2 / (2 * SIGMA ** 2)) / (SIGMA * np.sqrt(2 * np.pi))
    spec = np.convolve(hist, gauss, mode="same")
    top = np.argmax(spec)
    return (edges[top] + edges[top + 1]) / 2, spec[top]


e, w = transitions(24, CUT)
e16, w16 = transitions(16, CUT)
e16c, w16c = transitions(16, 36)
eS = e + DELTA
w_old = w * (e / eS) ** 2          # shifted energies with unrenormalised velocity
eps0, epsS, epsN = static_eps(e, w), static_eps(eS, w), static_eps(eS, w_old)
f0, fS, fN = np.sum(w * e), np.sum(w * eS), np.sum(w_old * eS)
area = np.sum(w)
plasmon = np.sqrt(4 * np.pi * E2 * 2 * H2_2M * 2 * NV / VOL)
f_density = np.pi / 2 * plasmon ** 2
assert abs(f0 / f_density - 1) < 5e-3
assert fN < f0 < fS and epsN < epsS < eps0
ratio = (epsS - 1) / (eps0 - 1)
e_mean = area / np.sum(w / e)
low, high = e.min() / (e.min() + DELTA), e_mean / (e_mean + DELTA)
assert low < ratio < high
mesh_shift = static_eps(e16 + DELTA, w16) - epsS
cut_shift = static_eps(e16c + DELTA, w16c) - static_eps(e16 + DELTA, w16)
assert abs(mesh_shift) < 0.02 * epsS and abs(cut_shift) < 0.02 * epsS

# band edges along the line from zone centre to the cube-face centre
scan = []
for x in np.linspace(0, 1, 41):
    k = np.array([x, 0, 0])
    scan.append(np.linalg.eigvalsh(ham3(k, basis(k, CUT)))[:NV + 1])
scan = np.array(scan)
v_top, c_bottom = scan[:, NV - 1].max(), scan[:, NV].min()
gap_indirect = c_bottom - v_top
assert gap_indirect > 0

# finite-difference velocity of the corrected 3D Hamiltonian at a general point
K0 = np.array([0.31, 0.17, 0.05])
SEL0 = basis(K0, CUT)
STEP = np.array([1e-3, 0, 0])
STRETCH = 0.05


def corrected(k, stretch):
    h = ham3(k, SEL0)
    c = np.linalg.eigh(h)[1]
    one = np.eye(len(h))
    pv = c[:, :NV] @ c[:, :NV].T
    pc = one - pv
    return (h + DELTA * pc + stretch * ((h - c_bottom * one) @ pc
                                        + (h - v_top * one) @ pv)), pc


en, c = np.linalg.eigh(ham3(K0, SEL0))
gap = en[NV:, None] - en[None, :NV]
vel = 2 * T * (c[:, NV:].T @ ((GS[SEL0, 0] + K0[0])[:, None] * c[:, :NV]))
for s in (STRETCH, 0.0):
    hp, pp = corrected(K0 + STEP, s)
    hm, pm = corrected(K0 - STEP, s)
    vel_fd = c[:, NV:].T @ ((hp - hm) / (2 * STEP[0])) @ c[:, :NV]
    new_gap = gap + DELTA + s * (gap - gap_indirect)
    assert np.max(abs(vel_fd - vel * new_gap / gap)) < 1e-3 * np.max(abs(vel))
big = np.unravel_index(np.argmax(abs(vel)), vel.shape)
ratio_fd, gap_big = vel_fd[big] / vel[big], gap[big]
pv0 = c[:, :NV] @ c[:, :NV].T
curv = np.trace(pv0 @ (pp + pm - 2 * (np.eye(len(pv0)) - pv0))) / STEP[0] ** 2
curv_formula = 2 * np.sum((vel / gap) ** 2)
assert abs(curv / curv_formula - 1) < 1e-3

# ---------- Size of neglected effects ----------
lookup = {tuple(g): i for i, g in enumerate(GS)}
norm2 = np.sum(GS ** 2, axis=1)
order = [i for i in np.argsort(norm2, kind="stable") if norm2[i] <= 11]
TABLE = np.array([[lookup.get(tuple(g + GS[i]), len(GS)) for g in GS]
                  for i in order])
LEN2 = norm2[order]


def local_fields(n):
    """Static dielectric matrix with the scissors shift; field along x."""
    pts = (2 * np.arange(n) + 1) / n - 1
    mat, fsum, count = np.zeros((len(order),) * 2), 0.0, 0
    for kx in pts[pts > 0]:
        for ky in pts:
            for kz in pts:
                k = np.array([kx, ky, kz])
                sel = basis(k, CUT)
                en, c = np.linalg.eigh(ham3(k, sel))
                gap = en[NV:, None] - en[None, :NV]
                full = np.zeros((len(GS) + 1, len(sel) - NV))
                full[sel] = c[:, NV:]
                rho = np.array([(full[TABLE[g, sel]].T @ c[:, :NV]).ravel()
                                for g in range(len(order))])
                shell = LEN2 == 3
                fsum += np.sum(rho[shell] ** 2 * gap.ravel()) / (8 * 3 * T * NV)
                kap = (GS[sel, 0] + kx)[:, None]
                rho[0] = (2 * T * (c[:, NV:].T @ (kap * c[:, :NV])) / gap).ravel()
                rho[1:] /= np.sqrt(LEN2[1:])[:, None]
                mat += (rho / (gap.ravel() + DELTA)) @ rho.T
                count += 1
    mat = np.eye(len(order)) + 16 * np.pi * E2 / (VOL * B ** 2) * mat / count
    small = np.sum(LEN2 <= 8)
    return (mat[0, 0], 1 / np.linalg.inv(mat)[0, 0],
            1 / np.linalg.inv(mat[:small, :small])[0, 0], fsum / count)


head, macro, macro_small, f_shell = local_fields(8)
head6, macro6, _, _ = local_fields(6)
assert abs(f_shell - 1) < 1e-2      # density matrix elements obey their f-sum
assert macro < head
ALPHA = 0.2
eps_attr = 1 + (epsS - 1) / (1 - ALPHA * (epsS - 1) / (4 * np.pi))
eps_stretch = static_eps(eS + STRETCH * (e - gap_indirect), w)
COOL = 0.05
eps_warm = static_eps(eS - COOL, w)

PHOTON, PATH = 0.8, 400.0
n0, nS = index_at(e, w, PHOTON), index_at(eS, w, PHOTON)
p0, pS, pN = peak(e, w), peak(eS, w), peak(eS, w_old)
p16 = peak(e16, w16)

print("1D TESTS (hbar=m=1, period 2 pi), shift =", SHIFT1, "gap =", f"{e_line.min():.4f}")
for t, a, b in zip(times, kickS, predS):
    print(f"current at t={t:.0f}: propagated {a:.5f}, shifted spectrum {b:.5f}")
print(f"initial current without shift: {kick0[0]:.5f}")
for name, a, b in zip(("no shift", "shifted"), static_def, static_formula):
    print(f"static response, {name}: supercell {a:.4f}, formula {b:.4f}")
print("3D CRYSTAL")
print(f"lattice constant {A_LAT} nm; scissors shift {DELTA} eV")
print("form factors (squared G: eV):", FORM)
print(f"plane-wave cutoff {CUT * T:.1f} eV; k mesh 24 per cube edge")
print(f"indirect gap: {gap_indirect:.3f} eV, corrected {gap_indirect + DELTA:.3f} eV")
print(f"smallest direct gap on mesh: {e.min():.3f} eV")
print(f"velocity ratio by finite difference: {ratio_fd:.5f}")
print(f"  same from energies: {1 + DELTA / gap_big:.5f} at E_cv = {gap_big:.3f} eV")
print(f"projector curvature: {curv:.4f}, formula {curv_formula:.4f} (a/2pi)^2")
print(f"Gaussian broadening (standard deviation): {SIGMA} eV")
print(f"eps2 peak uncorrected: {p0[1]:.2f} at {p0[0]:.2f} eV")
print(f"eps2 peak corrected: {pS[1]:.2f} at {pS[0]:.2f} eV")
print(f"eps2 peak, old velocities: {pN[1]:.2f} at {pN[0]:.2f} eV")
print(f"peak height change, mesh 24 to 16: {p16[1] - p0[1]:.2f}")
print(f"static permittivity uncorrected: {eps0:.3f}")
print(f"static permittivity corrected: {epsS:.3f}")
print(f"static permittivity, old velocities: {epsN:.3f}")
print(f"susceptibility ratio: {ratio:.4f}, bounds {low:.4f} to {high:.4f}")
print(f"mean energy in upper bound: {e_mean:.3f} eV")
print(f"corrected eps change, mesh 24 to 16: {mesh_shift:.4f}")
print(f"corrected eps change, cutoff {CUT * T:.0f} to {36 * T:.0f} eV: {cut_shift:.4f}")
print(f"plasmon energy from density: {plasmon:.3f} eV")
print(f"f-sum from density: {f_density:.2f} eV^2")
print(f"f-sum uncorrected: {f0:.2f} eV^2; area of eps2: {area:.2f} eV")
print(f"f-sum corrected: {fS:.2f} eV^2, excess {100 * (fS / f0 - 1):.2f} %")
print(f"f-sum, old velocities: {fN:.2f} eV^2, change {100 * (fN / f0 - 1):.2f} %")
print(f"index at {PHOTON} eV: uncorrected {n0:.4f}, corrected {nS:.4f}")
print(f"thickness for optical path {PATH:.0f} nm: {PATH / n0:.2f} nm, "
      f"corrected {PATH / nS:.2f} nm")
print("NEGLECTED EFFECTS on corrected static permittivity")
print(f"local fields: {macro - head:.3f} (mesh 8), {macro6 - head6:.3f} (mesh 6)")
print(f"  with fewer G vectors: {macro_small - head:.3f}")
print(f"electron-hole attraction, alpha={ALPHA}: {eps_attr - epsS:+.3f}")
print(f"band stretch {100 * STRETCH:.0f} %: {eps_stretch - epsS:+.3f}")
print(f"thermal gap reduction {COOL} eV: {eps_warm - epsS:+.3f}")
print("success")
```

It prints:

```
1D TESTS (hbar=m=1, period 2 pi), shift = 0.3 gap = 0.3850
current at t=0: propagated 1.66224, shifted spectrum 1.66224
current at t=1: propagated 1.19277, shifted spectrum 1.19277
current at t=3: propagated -1.02584, shifted spectrum -1.02584
current at t=7: propagated 0.70025, shifted spectrum 0.70025
initial current without shift: 1.00000
static response, no shift: supercell 2.5082, formula 2.5082
static response, shifted: supercell 1.4830, formula 1.4830
3D CRYSTAL
lattice constant 0.54 nm; scissors shift 0.6 eV
form factors (squared G: eV): {3: -3.0, 8: 0.5, 11: 1.0}
plane-wave cutoff 123.8 eV; k mesh 24 per cube edge
indirect gap: 0.786 eV, corrected 1.386 eV
smallest direct gap on mesh: 2.917 eV
velocity ratio by finite difference: 1.12949
  same from energies: 1.12949 at E_cv = 4.633 eV
projector curvature: 8.0687, formula 8.0686 (a/2pi)^2
Gaussian broadening (standard deviation): 0.15 eV
eps2 peak uncorrected: 47.04 at 4.22 eV
eps2 peak corrected: 47.04 at 4.83 eV
eps2 peak, old velocities: 36.07 at 4.83 eV
peak height change, mesh 24 to 16: -5.50
static permittivity uncorrected: 11.981
static permittivity corrected: 10.669
static permittivity, old velocities: 8.514
susceptibility ratio: 0.8805, bounds 0.8294 to 0.8875
mean energy in upper bound: 4.736 eV
corrected eps change, mesh 24 to 16: 0.0099
corrected eps change, cutoff 124 to 186 eV: 0.0138
plasmon energy from density: 16.739 eV
f-sum from density: 440.15 eV^2
f-sum uncorrected: 439.17 eV^2; area of eps2: 81.69 eV
f-sum corrected: 488.18 eV^2, excess 11.16 %
f-sum, old velocities: 395.62 eV^2, change -9.92 %
index at 0.8 eV: uncorrected 3.5188, corrected 3.3061
thickness for optical path 400 nm: 113.68 nm, corrected 120.99 nm
NEGLECTED EFFECTS on corrected static permittivity
local fields: -1.004 (mesh 8), -1.066 (mesh 6)
  with fewer G vectors: -0.848
electron-hole attraction, alpha=0.2: +1.758
band stretch 5 %: -0.338
thermal gap reduction 0.05 eV: +0.097
success
```
